**Surface-diffusion relaxation of a nearly spherical particle**

For a sphere of radius R with a small deformation of harmonic degree l, the program tests the decay rate σ_l = B(l−1)l(l+1)(l+2)/R⁴, with B = D_sγΩ²ν/(kT). Here D_s is the surface diffusivity, γ the isotropic surface energy, Ω the atomic volume, ν the number of surface atoms per area and kT the thermal energy. It asserts the rate against high-precision differences of the full surface geometry for several degrees, orders and two radii, and against the spectrum of a separately built nonlinear axisymmetric operator, linearized about the sphere. Further assertions cover the link between curvature and area, the excess area at fixed volume, volume conservation, the bulk-diffusion factor, the vapour flux and weak cubic anisotropy. The largest error in the geometry test, relative to one plus the degree factor, is 6.1×10⁻⁶. For a 100 nm iron particle at 1100 K with rough typical inputs, the l = 2 deformation has a 1/e time of about 1.2 s. For a pure axisymmetric l = 2 deformation, an amplitude of ±5 nm shifts this time by about 4 %; other harmonics present at the same time can shift it further, and bulk diffusion adds about 1.5 % to the rate.

## Numerical verification

```python
"""Surface-diffusion relaxation of a slightly deformed isotropic sphere.

Result under test: for r = R + eps*S_l (S_l a spherical harmonic of degree l),
    d(eps)/dt = -sigma_l*eps,  sigma_l = B*(l-1)*l*(l+1)*(l+2)/R**4,
    B = D_s*gamma*Omega**2*nu/(k*T).
D_s: surface diffusivity, gamma: surface energy, Omega: atomic volume,
nu: surface atoms per area, k*T: thermal energy, R: sphere radius.
The full law is v_n = B * surface Laplacian of kappa, where v_n is the outward
normal velocity and kappa the sum of principal curvatures (2/R for a sphere).
"""
import numpy as np
import sympy as sp
import mpmath as mp
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


def degree_factor(l):
    return (l - 1) * l * (l + 1) * (l + 2)


# ---- Test A: full 3D geometry by nested high-precision differences ----------
mp.mp.dps = 60
STEP = mp.mpf(10) ** (-10)


def dot(a, b):
    return sum(p * q for p, q in zip(a, b))


def cross(a, b):
    return [a[1] * b[2] - a[2] * b[1],
            a[2] * b[0] - a[0] * b[2],
            a[0] * b[1] - a[1] * b[0]]


def decay_rate_from_geometry(l, m, radius):
    """Return -(dr/dt)/(eps*S) at a generic point, for B = 1."""
    z = sp.symbols("z")
    poly = sp.Poly(sp.diff(sp.legendre(l, z), z, m), z)
    coefs = [mp.mpf(int(c.p)) / int(c.q) for c in poly.all_coeffs()]
    eps = mp.mpf(10) ** (-7)
    h = STEP

    def harmonic(th, ph):
        return mp.sin(th)**m * mp.polyval(coefs, mp.cos(th)) * mp.cos(m * ph)

    def direction(th, ph):
        return [mp.sin(th) * mp.cos(ph), mp.sin(th) * mp.sin(ph), mp.cos(th)]

    def point(th, ph):
        r = radius + eps * harmonic(th, ph)
        return [r * c for c in direction(th, ph)]

    def tangents(th, ph):
        xt = [(a - b) / (2 * h)
              for a, b in zip(point(th + h, ph), point(th - h, ph))]
        xp = [(a - b) / (2 * h)
              for a, b in zip(point(th, ph + h), point(th, ph - h))]
        return xt, xp

    def normal(th, ph):
        xt, xp = tangents(th, ph)
        n = cross(xt, xp)
        size = mp.sqrt(dot(n, n))
        return [c / size for c in n]

    def curvature(th, ph):
        xt, xp = tangents(th, ph)
        n = cross(xt, xp)
        size = mp.sqrt(dot(n, n))
        n = [c / size for c in n]
        x0 = point(th, ph)
        xtt = [(a - 2 * b + c) / h**2 for a, b, c in
               zip(point(th + h, ph), x0, point(th - h, ph))]
        xpp = [(a - 2 * b + c) / h**2 for a, b, c in
               zip(point(th, ph + h), x0, point(th, ph - h))]
        xtp = [(a - b - c + d) / (4 * h**2) for a, b, c, d in
               zip(point(th + h, ph + h), point(th + h, ph - h),
                   point(th - h, ph + h), point(th - h, ph - h))]
        e, f, g = dot(xt, xt), dot(xt, xp), dot(xp, xp)
        trace = e * dot(xpp, n) - 2 * f * dot(xtp, n) + g * dot(xtt, n)
        return -trace / (e * g - f * f)

    def density_and_gradient_flux(th, ph):
        xt, xp = tangents(th, ph)
        e, f, g = dot(xt, xt), dot(xt, xp), dot(xp, xp)
        root = mp.sqrt(e * g - f * f)
        kt = (curvature(th + h, ph) - curvature(th - h, ph)) / (2 * h)
        kp = (curvature(th, ph + h) - curvature(th, ph - h)) / (2 * h)
        return root, (g * kt - f * kp) / root, (e * kp - f * kt) / root

    th, ph = mp.mpf("0.83"), mp.mpf("0.37")
    xt, xp = tangents(th, ph)
    area_density = mp.sqrt(dot(xt, xt) * dot(xp, xp) - dot(xt, xp)**2)
    div = (density_and_gradient_flux(th + h, ph)[1]
           - density_and_gradient_flux(th - h, ph)[1]
           + density_and_gradient_flux(th, ph + h)[2]
           - density_and_gradient_flux(th, ph - h)[2]) / (2 * h)
    normal_velocity = div / area_density
    radial_velocity = normal_velocity / dot(normal(th, ph), direction(th, ph))
    return float(-radial_velocity / (eps * harmonic(th, ph)))


geometry_error = 0.0
for l, m, radius in [(1, 0, 1.0), (1, 1, 1.0), (2, 0, 1.0), (2, 1, 1.0),
                     (2, 2, 1.75), (3, 2, 1.0), (4, 3, 1.75), (5, 0, 1.0)]:
    found = decay_rate_from_geometry(l, m, mp.mpf(radius)) * radius**4
    error = abs(found - degree_factor(l)) / (1 + degree_factor(l))
    geometry_error = max(geometry_error, error)
# the remaining error is the first nonlinear term, of relative order eps
assert geometry_error < 1e-4


# ---- Nonlinear axisymmetric surface diffusion, x = cos(theta), B = 1 --------
class AxisymmetricSurface:
    def __init__(self, n):
        self.n = n
        self.x, self.w = leg.leggauss(n)
        vander = leg.legvander(self.x, n - 1)
        slopes = np.array([leg.legval(self.x, leg.legder(np.eye(n)[k]))
                           for k in range(n)]).T
        norms = (2 * np.arange(n) + 1) / 2
        self.diff = slopes @ (norms[:, None] * vander.T * self.w)
        self.sin2 = 1 - self.x**2

    def legendre(self, l):
        return leg.legval(self.x, np.eye(l + 1)[l])

    def weighted_divergence(self, g):
        """d/dx of (1-x^2)*g, expanded so that no polynomial degree is lost."""
        return self.sin2 * (self.diff @ g) - 2 * self.x * g

    def stretch(self, r):
        return np.sqrt(r**2 + self.sin2 * (self.diff @ r)**2)

    def curvature(self, r):
        q = self.stretch(r)
        g = r * (self.diff @ r) / q
        return (q + r**2 / q - self.weighted_divergence(g)) / r**2

    def velocity(self, r):
        g = r * (self.diff @ self.curvature(r)) / self.stretch(r)
        return self.weighted_divergence(g) / r**2

    def jacobian(self, r):
        cols = [self.velocity(r + 1e-30j * e).imag / 1e-30
                for e in np.eye(self.n)]
        return np.array(cols).T

    def area(self, r):
        return 2 * np.pi * np.sum(self.w * r * self.stretch(r))

    def volume(self, r):
        return 2 * np.pi / 3 * np.sum(self.w * r**3)

    def shape(self, l, amplitude):
        """Deformed sphere with the volume of the unit sphere."""
        p = self.legendre(l)
        c = brentq(lambda s: self.volume(s + amplitude * p) - 4 * np.pi / 3,
                   0.8, 1.2, xtol=1e-15)
        return c + amplitude * p


# Test B: the curvature is the area change per swept volume
fine = AxisymmetricSurface(40)
bumpy = 1 + 0.10 * fine.legendre(2) + 0.05 * fine.legendre(3)
for l in (0, 2, 3, 4):
    push = fine.legendre(l)
    area_change = fine.area(bumpy + 1e-30j * push).imag / 1e-30
    swept = 2 * np.pi * np.sum(fine.w * fine.curvature(bumpy)
                               * bumpy**2 * push)
    assert abs(area_change - swept) < 1e-7

# Test C: spectrum of the linearized nonlinear operator
mesh = AxisymmetricSurface(16)
spectrum = np.sort(-np.linalg.eigvals(mesh.jacobian(np.ones(16))).real)
expected = np.array([degree_factor(l) for l in range(16)], float)
assert np.max(np.abs(spectrum - expected)) < 1e-2
flat_ratio = {l: spectrum[l] / (l + 0.5)**4 for l in (2, 15)}
assert abs(flat_ratio[15] - 1) < 0.02

# Test D: excess area at fixed volume
for l in (2, 3, 4):
    amp = 1e-3
    excess = fine.area(fine.shape(l, amp)) - 4 * np.pi
    formula = 0.5 * (l - 1) * (l + 2) * amp**2 * 4 * np.pi / (2 * l + 1)
    assert abs(excess / formula - 1) < 0.02  # next term is of order amp


# Test E: time integration of the full nonlinear law
def scaled_fall_time(n, amplitude):
    """Time for the P2 amplitude to fall to 1/e, in units of 1/sigma_2."""
    s = AxisymmetricSurface(n)
    p2 = s.legendre(2)

    def reached(t, r):
        return 2.5 * np.sum(s.w * r * p2) / amplitude - np.exp(-1)
    reached.terminal = True
    start = s.shape(2, amplitude)
    run = solve_ivp(lambda t, r: s.velocity(r), (0, 0.2), start,
                    method="Radau", jac=lambda t, r: s.jacobian(r),
                    rtol=1e-8, atol=1e-11, events=reached)
    assert run.success and len(run.t_events[0]) == 1
    end = run.y_events[0][0]
    assert abs(s.volume(end) / s.volume(start) - 1) < 1e-6
    assert s.area(end) < s.area(start)
    return run.t_events[0][0] * degree_factor(2)


tiny_time = scaled_fall_time(12, 0.001)
assert abs(tiny_time - 1) < 0.01  # finite amplitude shifts it at order 0.001

# Test F: bulk diffusion, radial slope of a harmonic field at the surface
for l in (2, 3, 4):
    n = 400
    h = 1 / n
    s = np.arange(1, n) * h
    matrix = (np.diag(-2 / h**2 - l * (l + 1) / s**2)
              + np.diag((1 / h**2 + 1 / (s * h))[:-1], 1)
              + np.diag((1 / h**2 - 1 / (s * h))[1:], -1))
    rhs = np.zeros(n - 1)
    rhs[-1] = -(1 / h**2 + 1 / (s[-1] * h))
    field = np.linalg.solve(matrix, rhs)
    slope = (3 - 4 * field[-1] + field[-2]) / (2 * h)
    assert abs(slope - l) < 1e-3 * l

# Test G: weak cubic anisotropy of the surface energy
X = sp.symbols("x y z", real=True)
a_sym = sp.symbols("a")
rho = sp.sqrt(sum(c**2 for c in X))
energy = rho * (1 + a_sym * (sum(c**4 for c in X) / rho**4
                             - sp.Rational(3, 5)))


def cubic(n):
    return np.sum(np.asarray(n)**4) - 0.6


laplacian = sp.lambdify((*X, a_sym), sum(sp.diff(energy, c, 2) for c in X))
gradient = sp.lambdify((*X, a_sym), [sp.diff(energy, c) for c in X])
for vector in ([1, 0, 0], [1, 1, 1], [1, 2, 3], [0.3, -1, 0.6]):
    unit = np.array(vector, float) / np.linalg.norm(vector)
    assert abs(laplacian(*unit, 0.03) - 2 * (1 - 9 * 0.03 * cubic(unit))) < 1e-10
    wulff = np.array(gradient(*unit, 1e-4), float)
    length = np.linalg.norm(wulff)
    assert abs(length - 1 - 1e-4 * cubic(wulff / length)) < 1e-7

# ---- Worked example: clean iron particle, rough typical inputs --------------
T = 1100.0
R = 100e-9
amp0 = 5e-9
gamma = 2.0
Omega = 0.012e-27
D_s = 1e-7 * 1e-4
D_v = 1e-11 * 1e-4
p_torr = 3e-9
mass = 55.8 * const.atomic_mass
gamma_spread = 0.02
kT = const.k * T
nu = Omega**(-2 / 3)
B = D_s * gamma * Omega**2 * nu / kT


def sigma(l, radius=R):
    return B * degree_factor(l) / radius**4


# Test H: one-sided flux of a Maxwell gas by quadrature
pressure = p_torr * const.torr
moment = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
              0, np.inf)[0]
flux_quad = pressure / kT * np.sqrt(kT / mass) * moment
vapour_flux = pressure / np.sqrt(2 * np.pi * mass * kT)
assert abs(flux_quad / vapour_flux - 1) < 1e-7

bulk_rate = D_v * gamma * Omega * 2 * 1 * 4 / (kT * R**3)
vapour_rate = vapour_flux * Omega**2 * gamma * 4 / (kT * R**2)
loss_speed = vapour_flux * Omega
relative_amp = amp0 / R
time_plus = scaled_fall_time(16, relative_amp)
time_minus = scaled_fall_time(16, -relative_amp)
mesh_shift = abs(time_plus - scaled_fall_time(12, relative_amp))
assert mesh_shift < 1e-4
k100, k111 = cubic([1, 0, 0]), cubic(np.ones(3) / np.sqrt(3))
a = gamma_spread / (k100 - k111)
mu_sphere = 2 * gamma * Omega / R
mu_pole = 4 * gamma * Omega * amp0 / R**2
excess_energy = gamma * 0.5 * 4 * amp0**2 * 4 * np.pi / 5

print("INPUTS (iron, rough typical values)")
print(f"temperature: {T:.0f} K")
print(f"radius R: {R*1e9:.0f} nm; P_l amplitude: {amp0*1e9:.0f} nm")
print(f"surface energy: {gamma:.1f} J/m2")
print(f"atomic volume: {Omega*1e27:.3f} nm3")
print(f"surface diffusivity: {D_s*1e4:.1e} cm2/s")
print(f"bulk diffusivity: {D_v*1e4:.1e} cm2/s")
print(f"vapour pressure (upper estimate): {p_torr:.1e} Torr")
print(f"atomic mass: {mass/const.atomic_mass:.1f} u")
print("RESULTS")
print(f"thermal energy kT: {kT/const.e*1e3:.2f} meV")
print(f"surface atoms per area nu: {nu*1e-18:.2f} per nm2")
print(f"coefficient B: {B*1e36:.3e} nm4/s")
print(f"sphere chemical potential shift: {mu_sphere/const.e*1e3:.3f} meV")
print(f"extra at pole, l=2, first order: {mu_pole/const.e*1e3:.3f} meV")
print(f"excess surface energy, l=2, lowest order: {excess_energy/const.e:.0f} eV")
for l in (2, 3, 4):
    left = amp0 * np.exp(-sigma(l) * 0.5)
    print(f"l={l}: factor {degree_factor(l)}, rate {sigma(l):.3f} 1/s, "
          f"1/e time {1/sigma(l):.4f} s")
    print(f"l={l}: first-order amplitude after 0.5 s: {left*1e9:.4f} nm")
for radius in (50e-9, 200e-9):
    print(f"1/e time, l=2, R={radius*1e9:.0f} nm: "
          f"{1/sigma(2, radius):.4f} s")
print("TESTS")
print(f"largest relative error, full geometry: {geometry_error:.1e}")
print("spectrum l=0..5:", " ".join(f"{abs(v):.3f}" for v in spectrum[:6]))
for l, ratio in flat_ratio.items():
    print(f"rate / flat-surface rate, k=(l+1/2)/R, l={l}: {ratio:.4f}")
print(f"1/e time * sigma_2, amplitude 0.001 R: {tiny_time:.5f}")
print("NEGLECTED EFFECTS (l=2)")
print(f"1/e time * sigma_2, amplitude +5 nm: {time_plus:.4f}")
print(f"1/e time * sigma_2, amplitude -5 nm: {time_minus:.4f}")
print(f"shift from 12 to 16 mesh points: {mesh_shift:.1e}")
print(f"bulk / surface diffusion rate: {bulk_rate/sigma(2):.4f}")
print(f"vapour exchange / surface rate: {vapour_rate/sigma(2):.1e}")
print(f"recession in open vacuum: {loss_speed*1e9:.1e} nm/s")
print(f"adatom density gain by curvature: "
      f"{100*(np.exp(mu_sphere/kT)-1):.2f} %")
print(f"assumed surface-energy spread: {100*gamma_spread:.1f} %")
print(f"anisotropy coefficient a (sign assumed): {a:.3f}")
for name, value in (("[100]", k100), ("[111]", k111)):
    print(f"{name}: stiffness change {-900*a*value:+.1f} %, "
          f"final shape {R*a*value*1e9:+.2f} nm")
print("all good")
```

Output:

```
INPUTS (iron, rough typical values)
temperature: 1100 K
radius R: 100 nm; P_l amplitude: 5 nm
surface energy: 2.0 J/m2
atomic volume: 0.012 nm3
surface diffusivity: 1.0e-07 cm2/s
bulk diffusivity: 1.0e-11 cm2/s
vapour pressure (upper estimate): 3.0e-09 Torr
atomic mass: 55.8 u
RESULTS
thermal energy kT: 94.79 meV
surface atoms per area nu: 19.08 per nm2
coefficient B: 3.618e+06 nm4/s
sphere chemical potential shift: 2.996 meV
extra at pole, l=2, first order: 0.300 meV
excess surface energy, l=2, lowest order: 1569 eV
l=2: factor 24, rate 0.868 1/s, 1/e time 1.1517 s
l=2: first-order amplitude after 0.5 s: 3.2391 nm
l=3: factor 120, rate 4.342 1/s, 1/e time 0.2303 s
l=3: first-order amplitude after 0.5 s: 0.5704 nm
l=4: factor 360, rate 13.025 1/s, 1/e time 0.0768 s
l=4: first-order amplitude after 0.5 s: 0.0074 nm
1/e time, l=2, R=50 nm: 0.0720 s
1/e time, l=2, R=200 nm: 18.4266 s
TESTS
largest relative error, full geometry: 6.1e-06
spectrum l=0..5: 0.000 0.000 24.000 120.000 360.000 840.000
rate / flat-surface rate, k=(l+1/2)/R, l=2: 0.6144
rate / flat-surface rate, k=(l+1/2)/R, l=15: 0.9896
1/e time * sigma_2, amplitude 0.001 R: 1.00081
NEGLECTED EFFECTS (l=2)
1/e time * sigma_2, amplitude +5 nm: 1.0423
1/e time * sigma_2, amplitude -5 nm: 0.9609
shift from 12 to 16 mesh points: 5.0e-08
bulk / surface diffusion rate: 0.0146
vapour exchange / surface rate: 3.7e-08
recession in open vacuum: 5.1e-05 nm/s
adatom density gain by curvature: 3.21 %
assumed surface-energy spread: 2.0 %
anisotropy coefficient a (sign assumed): 0.030
[100]: stiffness change -10.8 %, final shape +1.20 nm
[111]: stiffness change +7.2 %, final shape -0.80 nm
all good
```
